# The Koopmans Screening Coefficient as a Ratio of Energy Curvatures: a numerical check

```python
"""
Result under test: the Koopmans screening coefficient alpha of a localized
orbital phi equals, to second order in its occupation f, K_r / K_u.
  K_u : second derivative of the energy in f, all other orbitals frozen
  K_r : the same derivative with the other orbitals relaxed, phi held fixed
  h   : diagonal Hamiltonian element of phi at the reference occupation
  T   : third derivative of the energy in f
  q   : fraction of an electron removed from (or added to) phi
Case: SiH4, spin-resolved LDA, one Si-H bond orbital.
Internal energies are in hartree; printed energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from pyscf import gto, dft

EV = constants.physical_constants["Hartree energy in eV"][0]
XC = "lda,vwn"
BOND = 1.48      # Si-H length in angstrom, rough value
N_CORE = 5       # Si 1s, 2s, 2p


class Silane:
    def __init__(self, basis):
        a = BOND / np.sqrt(3)
        corners = [(a, a, a), (-a, -a, a), (-a, a, -a), (a, -a, -a)]
        atoms = [("Si", (0.0, 0.0, 0.0))] + [("H", c) for c in corners]
        mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
        mf = dft.RKS(mol)
        mf.xc = XC
        mf.grids.level = 1
        mf.conv_tol = 1e-12
        mf.conv_tol_grad = 1e-7
        mf.kernel()
        self.e_pyscf, self.levels = mf.e_tot, mf.mo_energy
        self.n_spin = mol.nelectron // 2
        self.nao = mol.nao_nr()
        keep = np.abs(mf.grids.weights) > 0
        self.weights = mf.grids.weights[keep]
        self.ao = dft.numint.eval_ao(mol, mf.grids.coords[keep])
        self.overlap = mol.intor("int1e_ovlp")
        self.core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        self.eri = mol.intor("int2e").reshape(self.nao**2, self.nao**2)
        self.e_nuc = mol.energy_nuc()
        s, u = np.linalg.eigh(self.overlap)
        self.lowdin = (u / np.sqrt(s)) @ u.T
        self.root_s = (u * np.sqrt(s)) @ u.T
        occupied = mf.mo_coeff[:, :self.n_spin]
        self.d0 = occupied @ occupied.T
        # Equivalent bond orbitals: the first contracted s basis function of each H,
        # projected on the valence space
        self.h_index = [mol.aoslice_by_atom()[k][2] for k in range(1, 5)]
        valence = occupied[:, N_CORE:]
        left, _, right = np.linalg.svd(valence.T @ self.overlap[:, self.h_index])
        self.bonds = valence @ left @ right

    def density(self, d):
        return np.einsum("gp,gp->g", self.ao @ d, self.ao)

    def functional(self, d_up, d_dn):
        """Total energy and the two spin Hamiltonians for given density matrices."""
        rho = (self.density(d_up), self.density(d_dn))
        exc, vxc = dft.libxc.eval_xc(XC, rho, spin=1, deriv=1)[:2]
        d = d_up + d_dn
        coulomb = (self.eri @ d.ravel()).reshape(self.nao, self.nao)
        energy = (np.sum(d * self.core) + 0.5 * np.sum(d * coulomb)
                  + self.weights @ ((rho[0] + rho[1]) * exc) + self.e_nuc)
        fock = [self.core + coulomb
                + self.ao.T @ (self.ao * (self.weights * vxc[0][:, s])[:, None])
                for s in (0, 1)]
        return energy, fock

    def up_basis(self, phi, hold):
        """Orthonormal spin-up basis; phi is excluded from it when held fixed."""
        if not hold:
            return self.lowdin
        return self.lowdin @ null_space((self.root_s @ phi)[None, :])

    def relax(self, phi, f, n_up, hold=True):
        """Minimize the energy over n_up spin-up and all spin-down orbitals,
        with the density f*|phi|^2 added to spin up."""
        probe = np.outer(phi, phi)
        bases = (self.up_basis(phi, hold), self.lowdin)
        counts = (n_up, self.n_spin)
        rest = [self.d0 - probe if n_up < self.n_spin else self.d0, self.d0]
        history, errors = [], []
        for _ in range(80):
            energy, fock = self.functional(rest[0] + f * probe, rest[1])
            small = [b.T @ m @ b for b, m in zip(bases, fock)]
            occ = [b.T @ self.overlap @ d @ self.overlap @ b
                   for b, d in zip(bases, rest)]
            error = np.concatenate([(m @ p - p @ m).ravel()
                                    for m, p in zip(small, occ)])
            if np.abs(error).max() < 1e-8:
                return energy, phi @ fock[0] @ phi, rest
            history = (history + [np.concatenate([m.ravel() for m in small])])[-7:]
            errors = (errors + [error])[-7:]
            n = len(errors)
            gram = np.array(errors) @ np.array(errors).T
            system = np.ones((n + 1, n + 1))
            system[:n, :n] = gram / gram[-1, -1]
            system[n, n] = 0.0
            target = np.zeros(n + 1)
            target[n] = 1.0
            mix = np.linalg.lstsq(system, target, rcond=None)[0][:n]
            flat = mix @ np.array(history)
            cut = small[0].size
            rest = []
            for b, part, count in zip(bases, (flat[:cut], flat[cut:]), counts):
                m = part.reshape(b.shape[1], b.shape[1])
                c = b @ np.linalg.eigh(0.5 * (m + m.T))[1][:, :count]
                rest.append(c @ c.T)
        raise RuntimeError("self-consistency not reached")

    def frozen(self, phi, f, rest):
        energy, fock = self.functional(rest[0] + f * np.outer(phi, phi), rest[1])
        return energy, phi @ fock[0] @ phi

    def curvatures(self, phi, n_up, hold=True, use_xc=True):
        """Frozen curvature, relaxed curvature by the energy Hessian, relaxed
        curvature by the dielectric matrix, and lowest Hessian eigenvalue."""
        rho = self.density(self.d0)
        fxc = dft.libxc.eval_xc(XC, (rho, rho), spin=1, deriv=2)[2][0]
        k_uu, k_ud, k_dd = (self.weights * fxc[:, j] for j in range(3))
        fock = self.functional(self.d0, self.d0)[1]
        gaps, pairs, grids = [], [], []
        for b, m, n in ((self.up_basis(phi, hold), fock[0], n_up),
                        (self.lowdin, fock[1], self.n_spin)):
            e, u = np.linalg.eigh(b.T @ m @ b)
            c = b @ u
            occ, vir = c[:, :n], c[:, n:]
            gaps.append((e[n:, None] - e[None, :n]).ravel())
            pairs.append(np.einsum("pa,qi->aipq", vir, occ).reshape(-1, self.nao**2))
            product = (self.ao @ vir)[:, :, None] * (self.ao @ occ)[:, None, :]
            grids.append(product.reshape(len(self.weights), -1))
        gap, pair = np.concatenate(gaps), np.vstack(pairs)
        own = np.outer(phi, phi).ravel()
        n_phi = (self.ao @ phi) ** 2
        k_frozen = own @ self.eri @ own
        coupling = pair @ (self.eri @ own)
        kernel = pair @ self.eri @ pair.T
        if use_xc:
            g_up, g_dn = grids
            k_frozen += k_uu @ n_phi**2
            coupling += np.concatenate([g_up.T @ (k_uu * n_phi),
                                        g_dn.T @ (k_ud * n_phi)])
            cross = g_up.T @ (g_dn * k_ud[:, None])
            kernel += np.block([[g_up.T @ (g_up * k_uu[:, None]), cross],
                                [cross.T, g_dn.T @ (g_dn * k_dd[:, None])]])
        hessian = np.diag(gap) + 2 * kernel
        k_hessian = k_frozen - 2 * coupling @ np.linalg.solve(hessian, coupling)
        dielectric = np.eye(len(gap)) + 2 * kernel / gap[None, :]
        screened = np.linalg.solve(dielectric, coupling)
        k_dielectric = k_frozen - 2 * coupling @ (screened / gap)
        return k_frozen, k_hessian, k_dielectric, np.linalg.eigvalsh(hessian)[0]


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


m = Silane("def2-svp")
phi, n_occ = m.bonds[:, 0], m.n_spin
assert abs(m.functional(m.d0, m.d0)[0] - m.e_pyscf) < 1e-7
assert abs(m.weights @ m.density(m.d0) - n_occ) < 2e-3

# Curvatures from kernel and linear response
k_u, k_r, k_eps, lowest = m.curvatures(phi, n_occ - 1)
k_full = m.curvatures(phi, n_occ, hold=False)[1]
j_u, j_r = m.curvatures(phi, n_occ - 1, use_xc=False)[:2]
alpha2, alpha_full, alpha_hartree = k_r / k_u, k_full / k_u, j_r / j_u
assert lowest > 0 and k_full <= k_r <= k_u
assert 0 < alpha_hartree <= 1

# Constrained self-consistent energies: the independent road
STEP = 0.03
points = [1, 1 + STEP, 1 - STEP, 0.95, 0.9, 0.75, 0.5, 0.5 + STEP, 0.5 - STEP, 0]
relaxed = {f: m.relax(phi, f, n_occ - 1) for f in points}
rest0 = relaxed[1][2]
fixed = {f: m.frozen(phi, f, rest0) for f in points}
h0 = relaxed[1][1]


def second_difference(curve, column):
    return (curve[1 + STEP][column] - 2 * curve[1][column]
            + curve[1 - STEP][column]) / STEP**2


k_u_fd, k_r_fd = second_difference(fixed, 0), second_difference(relaxed, 0)
assert close(k_u_fd, k_u, 2e-3)
assert close(k_r_fd, k_r, 2e-3)
assert close(k_eps, k_r_fd, 2e-3)

# Slope of the relaxed energy is the diagonal element, away from the reference
slope_half = (relaxed[0.5 + STEP][0] - relaxed[0.5 - STEP][0]) / (2 * STEP)
assert abs(slope_half - relaxed[0.5][1]) < 2e-4
assert abs(slope_half - fixed[0.5][1]) > 2e-3   # the frozen slope is different


def alpha_removed(q):
    top = (relaxed[1][0] - relaxed[1 - q][0]) / q - h0
    bottom = (fixed[1][0] - fixed[1 - q][0]) / q - h0
    return top / bottom


fractions = {q: alpha_removed(q) for q in (1, 0.5, 0.25)}
a05 = ((relaxed[1][0] - relaxed[0.95][0]) / 0.05 - h0) / (
    (fixed[1][0] - fixed[0.95][0]) / 0.05 - h0)
a10 = ((relaxed[1][0] - relaxed[0.9][0]) / 0.1 - h0) / (
    (fixed[1][0] - fixed[0.9][0]) / 0.1 - h0)
t_u, t_r = second_difference(fixed, 1), second_difference(relaxed, 1)
slope_formula = -alpha2 / 3 * (t_r / k_r - t_u / k_u)
slope_measured = (4 * (a05 - alpha2) - (a10 - alpha2)) / 0.1
assert abs(2 * a05 - a10 - alpha2) < 2e-3
assert abs(slope_measured - slope_formula) < max(0.003, 0.05 * abs(slope_formula))

# Full response: free ground state exposed to an added test density
h_plus = m.relax(phi, STEP, n_occ, hold=False)[1]
h_minus = m.relax(phi, -STEP, n_occ, hold=False)[1]
k_full_fd = (h_plus - h_minus) / (2 * STEP)
assert close(k_full_fd, k_full, 3e-3)

# Empty localized test orbital, reference occupation zero
empty = -m.d0 @ m.overlap[:, m.h_index[0]]
empty[m.h_index[0]] += 1.0
empty /= np.sqrt(empty @ m.overlap @ empty)
ke_u, ke_r = m.curvatures(empty, n_occ)[:2]
small = 0.004
er = [m.relax(empty, f, n_occ) for f in (0, small, 2 * small, 0.05)]
ef = [m.frozen(empty, f, er[0][2]) for f in (0, small, 2 * small, 0.05)]
ke_r_fd, ke_u_fd = ((-3 * c[0][1] + 4 * c[1][1] - c[2][1]) / (2 * small)
                    for c in (er, ef))
assert close(ke_r_fd, ke_r, 1e-2) and close(ke_u_fd, ke_u, 1e-2)
alpha_added = (((er[3][0] - er[0][0]) / 0.05 - er[0][1])
               / ((ef[3][0] - ef[0][0]) / 0.05 - ef[0][1]))
assert abs(alpha_added - ke_r / ke_u) < 0.03

# Koopmans correction of the filled level
removal_u = fixed[1][0] - fixed[0][0]
removal_r = relaxed[1][0] - relaxed[0][0]
shift_u = removal_u - h0
corrected = h0 + alpha2 * shift_u
assert abs(corrected - removal_r) < 0.3 * abs(h0 - removal_r)
for k in range(4):   # the four bonds are equivalent, so the shift is uniform
    b = m.bonds[:, k]
    rest_k = [m.d0 - np.outer(b, b), m.d0]
    e1, h1 = m.frozen(b, 1, rest_k)
    assert abs(e1 - m.frozen(b, 0, rest_k)[0] - h1 - shift_u) < 2e-5
homo = m.levels[n_occ - 1]
bow_u = 0.5 * (fixed[0][0] + fixed[1][0]) - fixed[0.5][0]
bow_r = 0.5 * (relaxed[0][0] + relaxed[1][0]) - relaxed[0.5][0]
assert abs(bow_r - alpha2 * bow_u) < 0.3 * abs(bow_r)

# Larger basis: size of the basis-set error
big = Silane("def2-tzvp")
p = big.bonds[:, 0]
up, down = (big.relax(p, 1 + s * STEP, n_occ - 1)[1] for s in (1, -1))
rest_big = [big.d0 - np.outer(p, p), big.d0]
fu, fd = (big.frozen(p, 1 + s * STEP, rest_big)[1] for s in (1, -1))
alpha_big = (up - down) / (fu - fd)
e1, h1 = big.frozen(p, 1, rest_big)
shift_big = e1 - big.frozen(p, 0, rest_big)[0] - h1
homo_big = big.levels[n_occ - 1]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Si-H length (input)", BOND, "angstrom", 2)
print("basis functions, def2-SVP and def2-TZVP:", m.nao, big.nao)
show("K_u, kernel formula", k_u * EV, "eV")
show("K_u, energy differences", k_u_fd * EV, "eV")
show("K_u, Hartree part", j_u * EV, "eV")
show("K_u, exchange-correlation part", (k_u - j_u) * EV, "eV")
show("K_r, Hessian formula", k_r * EV, "eV")
show("K_r, dielectric formula", k_eps * EV, "eV")
show("K_r, self-consistent energy differences", k_r_fd * EV, "eV")
show("alpha = K_r/K_u, phi held", alpha2)
show("alpha from energy differences, phi held", k_r_fd / k_u_fd)
show("alpha, Hartree kernel only", alpha_hartree)
show("K_r, full response", k_full * EV, "eV")
show("K_r, full response, test-density differences", k_full_fd * EV, "eV")
show("alpha, full response", alpha_full)
show("relaxed slope dE/df at f=0.5", slope_half * EV, "eV")
show("relaxed diagonal element at f=0.5", relaxed[0.5][1] * EV, "eV")
show("frozen diagonal element at f=0.5", fixed[0.5][1] * EV, "eV")
show("T_u", t_u * EV, "eV", 3)
show("T_r", t_r * EV, "eV", 3)
show("d alpha/dq at q=0, formula", slope_formula)
show("d alpha/dq at q=0, from energies", slope_measured)
show("alpha(q=0.05)", a05)
show("alpha(q=0.10)", a10)
for q in (0.25, 0.5, 1):
    show(f"alpha(q={q:.2f})", fractions[q])
show("h, LDA diagonal element of the bond orbital", h0 * EV, "eV", 3)
show("frozen E(1)-E(0)", removal_u * EV, "eV", 3)
show("relaxed E(1)-E(0)", removal_r * EV, "eV", 3)
show("frozen KI shift", shift_u * EV, "eV", 3)
show("screened KI shift, second-order alpha", alpha2 * shift_u * EV, "eV", 3)
show("KI diagonal element, second-order alpha", corrected * EV, "eV", 3)
show("its error against relaxed E(1)-E(0)", (corrected - removal_r) * EV, "eV", 3)
show("frozen bow at f=0.5", bow_u * EV, "eV", 3)
show("relaxed bow at f=0.5", bow_r * EV, "eV", 3)
show("relaxed bow minus alpha times frozen bow", (bow_r - alpha2 * bow_u) * EV, "eV", 3)
show("LDA highest occupied level", homo * EV, "eV", 3)
show("KI highest occupied level, phi held", (homo + alpha2 * shift_u) * EV, "eV", 3)
show("KI highest occupied level, full response",
     (homo + alpha_full * shift_u) * EV, "eV", 3)
show("alpha, phi held, def2-TZVP", alpha_big)
show("LDA highest occupied level, def2-TZVP", homo_big * EV, "eV", 3)
show("KI highest occupied level, phi held, def2-TZVP",
     (homo_big + alpha_big * shift_big) * EV, "eV", 3)
show("empty test orbital: K_u", ke_u * EV, "eV")
show("empty test orbital: K_r", ke_r * EV, "eV")
show("empty test orbital: K_r/K_u", ke_r / ke_u)
show("empty test orbital: alpha for 0.05 electron added", alpha_added)
print("all assertions hold")
```

Running it gives:

```
Si-H length (input): 1.48 angstrom
basis functions, def2-SVP and def2-TZVP: 38 61
K_u, kernel formula: 13.0577 eV
K_u, energy differences: 13.0576 eV
K_u, Hartree part: 15.4470 eV
K_u, exchange-correlation part: -2.3893 eV
K_r, Hessian formula: 9.7416 eV
K_r, dielectric formula: 9.7416 eV
K_r, self-consistent energy differences: 9.7414 eV
alpha = K_r/K_u, phi held: 0.7460
alpha from energy differences, phi held: 0.7460
alpha, Hartree kernel only: 0.7890
K_r, full response: 9.4356 eV
K_r, full response, test-density differences: 9.4354 eV
alpha, full response: 0.7226
relaxed slope dE/df at f=0.5: -14.4718 eV
relaxed diagonal element at f=0.5: -14.4722 eV
frozen diagonal element at f=0.5: -16.0590 eV
T_u: 1.250 eV
T_r: 0.672 eV
d alpha/dq at q=0, formula: 0.0067
d alpha/dq at q=0, from energies: 0.0067
alpha(q=0.05): 0.7464
alpha(q=0.10): 0.7467
alpha(q=0.25): 0.7474
alpha(q=0.50): 0.7483
alpha(q=1.00): 0.7488
h, LDA diagonal element of the bond orbital: -9.740 eV
frozen E(1)-E(0): -15.913 eV
relaxed E(1)-E(0): -14.362 eV
frozen KI shift: -6.173 eV
screened KI shift, second-order alpha: -4.605 eV
KI diagonal element, second-order alpha: -14.345 eV
its error against relaxed E(1)-E(0): 0.017 eV
frozen bow at f=0.5: 1.486 eV
relaxed bow at f=0.5: 1.114 eV
relaxed bow minus alpha times frozen bow: 0.005 eV
LDA highest occupied level: -8.487 eV
KI highest occupied level, phi held: -13.092 eV
KI highest occupied level, full response: -12.948 eV
alpha, phi held, def2-TZVP: 0.7280
LDA highest occupied level, def2-TZVP: -8.527 eV
KI highest occupied level, phi held, def2-TZVP: -13.029 eV
empty test orbital: K_u: 11.4988 eV
empty test orbital: K_r: 8.0222 eV
empty test orbital: K_r/K_u: 0.6977
empty test orbital: alpha for 0.05 electron added: 0.6997
all assertions hold
```
